Electron-electron collisions conserve current but can still change mobility

Suppose the low-field mobility of a silicon carbide transistor channel is to be calculated. Scattering from interface charge and phonons gives 155 cm²/Vs. Collisions between electrons have a characteristic time of 96 fs in the model used below. If that time is entered as one more momentum loss, it contributes a mobility of its own. In this band a time of 100 fs corresponds to 418.8 cm²/Vs, so 96 fs corresponds to 402 cm²/Vs, and adding reciprocals gives

1/(1/154.9 + 1/402) = 112 cm²/Vs.

The mobility seems to fall by 28%. Solving the transport equation with the same collisions gives 150 cm²/Vs, a fall of 3%. The first calculation has invented a resistance. Leaving the collisions out avoids that large error but can still miss a real change. In this single-mass model, with all Coulomb scattering treated in the Born approximation, the change could reach 10% if the collisions were frequent enough. That figure depends strongly on the approximation, as the section on devices shows.

**The belief and its appeal**

The belief examined here is the one behind leaving them out. Normal electron-electron collisions, meaning those in which the crystal lattice takes up no momentum, conserve the total momentum of the electrons. In a parabolic band the current is proportional to that momentum. The collisions therefore cannot change the current, and so, it is concluded, they cannot change the mobility.

The premises are correct. Let each electron have charge −e, mass m and wavevector k, so that its velocity is ħk/m. The current summed over the electrons is

J = −e Σ ħk/m = −(eħ/m) Σ k.

A normal collision takes k₁, k₂ to k₁′, k₂′ with k₁′ + k₂′ = k₁ + k₂. The sum is unchanged, and so is J. If there are no other collisions, a field F pushes each of N electrons with force −eF, and

d(Σ ħk)/dt = −NeF.

The mean velocity, −eFt/m for a start from rest, grows without limit. There is no steady state and no resistance.

The final inference fails because a mobility is set by a balance between the push of the field and the loss of momentum to ions and phonons. Take two electrons with momenta p₁ and p₂ and relaxation times τ₁ and τ₂. They lose momentum at the rate

p₁/τ₁ + p₂/τ₂.

Now let a collision move momentum δ from electron 2 to electron 1 and, for simplicity, leave the two relaxation times as they were. The total is the same, but the loss rate has changed by δ(1/τ₁ − 1/τ₂). The current is untouched during the collision and decays at a different rate after it. To find the sign and size of the effect, we need the steady distribution.

**The transport equation**

Consider a two-dimensional, non-degenerate electron gas in one isotropic parabolic band, in a weak uniform field F along x. Ions and phonons scatter elastically, with momentum relaxation time τ(E) at energy E. Write the distribution as f = f₀(1 + φ), where f₀ ∝ exp(−E/kT) and φ is small.

Since ∂E/∂k_x = ħv_x, we have ∂f₀/∂k_x = −ħv_x f₀/kT. The field term of the steady Boltzmann equation is therefore

(−eF/ħ)(−ħv_x f₀/kT) = eF v_x f₀/kT.

It equals the rate of change due to collisions, −f₀(φ/τ + Kφ), where K describes electron-electron collisions. Hence

(1/τ + K)φ = −(eF/kT) v_x.

By isotropy the solution has the form φ = −(eF/kT) v_x t(E). The function t(E) may be called the drift time of electrons at energy E. Without K it equals τ(E).

The drift velocity is the thermal average of v_xφ. Averaging v_x² over directions gives v²/2 = E/m. The density of states is constant in two dimensions, so x = E/kT is distributed as exp(−x). Therefore

drift velocity = −(eF/kT)(kT/m) ∫ x exp(−x) t dx.

With the notation ⟨g⟩ = ∫₀^∞ x exp(−x) g dx, for which ⟨1⟩ = 1, the mobility is

μ = (e/m)⟨t⟩.

**What the collisions can and cannot do**

The net rate of a pair collision contains f₁′f₂′ − f₁f₂. Energy conservation makes the products of the two equilibrium factors equal before and after. To first order the difference is f₀₁f₀₂Δφ, with

Δφ = φ₁′ + φ₂′ − φ₁ − φ₂.

Let n be the density and w the symmetric collision kernel, and write (a,b) for the thermal average of ab. With integration over both electrons, weighted by their normalized thermal distributions, and over the final states,

(a,Kb) = −n ∫ w a₁ Δb.

Exchanging the labels 1 and 2 changes nothing but the factor a₁, so a₁ may be replaced by (a₁ + a₂)/2. Exchanging initial and final states reverses the sign of Δb, so the same integral also equals +(n/2)∫ w (a₁′ + a₂′)Δb. The average of the two forms is

(a,Kb) = (n/4) ∫ w Δa Δb.

Two facts follow. First, (a,Ka) cannot be negative. Second, since Δv_x = 0, we have Kv_x = 0 and (v_x,Kφ) = 0: the collisions neither relax a common drift nor take momentum from any distribution.

Multiply the transport equation by v_x s(E), with s an arbitrary function of energy, take the thermal average, and divide by −(eF/kT)(kT/m). The result is

⟨st/τ⟩ + D[s,t] = ⟨s⟩,

where D[s,t] = (m/kT)(v_x s, K v_x t). This form is symmetric, D[s,s] ≥ 0, and D vanishes if either function is constant. Setting s = 1 gives the momentum balance

⟨t/τ⟩ = 1,

valid for any strength of electron-electron scattering.

**Two limits that enclose the mobility**

Without electron-electron collisions t = τ, and μ = (e/m)⟨τ⟩. When they dominate, t must approach a form that they leave alone. For collisions that can exchange energy and turn the relative motion through a range of angles, the conserved quantities are particle number, energy and momentum. Of these, momentum alone has the angular form of v_x. So t becomes a constant, the momentum balance gives t = 1/⟨1/τ⟩, and μ = (e/m)/⟨1/τ⟩.

Intermediate cases lie between these limits. Define Q[s,t] = ⟨st/τ⟩ + D[s,t] and Q[s] = Q[s,s]. The transport equation says Q[s,t] = ⟨s⟩ for every s, and in particular Q[t] = ⟨t⟩. For any trial function s,

2⟨s⟩ − Q[s] = 2Q[s,t] − Q[s] = Q[t] − Q[s−t] ≤ ⟨t⟩.

Equality holds at s = t, so ⟨t⟩ is the maximum of the left side.

For the lower bound, choose a constant, s = a. Then D vanishes and the left side is 2a − a²⟨1/τ⟩. Its largest value, at a = 1/⟨1/τ⟩, is 1/⟨1/τ⟩.

For the upper bound, drop the non-negative D and complete the square:

2⟨s⟩ − Q[s] ≤ 2⟨s⟩ − ⟨s²/τ⟩ = ⟨τ⟩ − ⟨(s−τ)²/τ⟩ ≤ ⟨τ⟩.

Together,

(e/m)/⟨1/τ⟩ ≤ μ ≤ (e/m)⟨τ⟩.

Multiplying K by a larger factor lowers 2⟨s⟩ − Q[s], or leaves it unchanged, for every s. The maximum cannot then rise. With τ(E) held fixed, more electron-electron scattering lowers the mobility or leaves it alone.

The condition on τ matters. Adding electrons to a channel also strengthens the screening of the ions, which changes τ itself and can raise the mobility. That is a different effect of the same electrons.

If τ is independent of energy, the limits coincide and the belief is right: redistribution has no effect because every electron loses momentum at the same relative rate. A strong contrast is unscreened charge in the plane of the electrons. Scattering through angle θ transfers wavevector q = 2k sin(θ/2), and the potential varies as 1/q. In the Born approximation the relaxation rate is then proportional to

∫ (1 − cos θ)/q² dθ = ∫ 2 sin²(θ/2)/[4k² sin²(θ/2)] dθ ∝ 1/k².

So τ = τ₁x, with τ₁ a constant. Here ⟨x⟩ = ∫x² exp(−x)dx = 2 and ⟨1/x⟩ = ∫exp(−x)dx = 1. The limits are 2eτ₁/m and eτ₁/m. Collisions that cause no resistance by themselves can halve this mobility. The halving needs a small Born parameter G = e²/(4πεħv). The exact two-dimensional Coulomb rate is the Born rate times tanh(πG)/(πG). For large G this gives τ ∝ √x, and the ratio of the limits is 1/[Γ(5/2)Γ(3/2)] = 0.85 instead of 0.5.

**A silicon carbide channel**

The example takes rough parameters for a silicon carbide MOSFET near threshold at 300 K: 10¹² electrons/cm², 3×10¹¹ charged centres/cm² at the interface, effective mass 0.42 electron masses, three valleys, and a mean relative permittivity of 6.8 for semiconductor and oxide. Phonons are represented by a constant time of 100 fs. In the base model the electrons form a sheet in the plane of the charges, and the screened interaction is

V(q) = e²/[2ε(q + q_s)], q_s = ne²/(2εkT).

The computed screening wavevector is 0.515 nm⁻¹, close to the thermal wavevector √(2mkT)/ħ = 0.534 nm⁻¹. Screening therefore weakens the energy dependence found for bare charges.

For N_i centres per area, the golden rule contains (2π/ħ)N_iV² and the integral over final states, ∫k′dk′dθ/(4π²), with the energy delta function. The integral over k′ gives m/ħ². Weighting by the momentum lost,

1/τ_ion = [N_i m/(2πħ³)] ∫₀^2π (1 − cos θ) V² dθ.

For two electrons, let p = |k₁ − k₂|/2. Their relative energy is ħ²p²/m, so the corresponding integral gives m/(2ħ²), and the kernel per unit angle is mV²/(4πħ³). Exchange modifies V². Let V′ be the interaction for the process with the outgoing electrons swapped. A swap does not alter Δφ, so distinguishable pairs contribute (V² + V′²)/2. Pairs with equal spin and valley, one in six, contribute (V − V′)²/2. The weighted sum replaces V² by

(V² + V′²)/2 − VV′/6.

The equation for t(E) was solved by expanding t in twelve polynomials orthogonal under the weight x exp(−x). The results are

no electron-electron collisions: 154.9 cm²/Vs
calculated collision rate: 150.4 cm²/Vs
strong-collision limit: 139.6 cm²/Vs

Since 1 fs corresponds to 4.188 cm²/Vs, the mean drift times are 37.0, 35.9 and 33.3 fs. The lowest value was tested without using the collision matrix: the momentum loss of a thermal distribution displaced by 0.02 thermal speeds reproduces it within 0.2%.

The calculated collisions cover (154.9 − 150.4)/(154.9 − 139.6) = 29% of the distance between the limits. The 96 fs quoted at the start is the initial decay time, under these collisions alone, of the simplest energy-dependent departure from a common drift. It is not a decay time of momentum. It exceeds the relaxation times of typical electrons, so momentum is often lost before it has been shared out. A separate Monte Carlo integration of the golden rule gave a decay rate 3% higher, within the 4% allowed for sampling noise and a broadened delta function. The mobility is insensitive to such a difference: halving the collision rate gives 152.3 cm²/Vs and doubling it gives 148.0 cm²/Vs.

The drift times show where the momentum goes. The field term of the transport equation supplies momentum to the electrons around energy E in proportion to x exp(−x). In units of this supply, the field push at that energy, these electrons lose t/τ to ions and phonons, so they must gain t/τ − 1 from other electrons. At E = 0.5kT, τ is 22.2 fs and t is 25.5 fs (25.6 fs when the expansion is fully converged, which leaves the gain below unchanged). The gain is

25.5/22.2 − 1 = +0.15.

At E = 4kT, τ is 51.7 fs and t is 46.4 fs, and the gain is −0.10. Fast electrons hand momentum to slow ones, which lose it sooner. By the momentum balance the gains average to zero with the weight x exp(−x).

The same redistribution affects Matthiessen's rule, which adds reciprocal mobilities. Without electron-electron collisions, the phonon mobility of 418.8 and the ion mobility of 267.2 cm²/Vs combine to 163.1 cm²/Vs, 5% above the directly calculated 154.9. In the strong limit the ion mobility is 209.5 cm²/Vs, and

1/(1/418.8 + 1/209.5) = 139.6 cm²/Vs,

in agreement with the full strong limit. The rule holds there because ⟨1/τ⟩ is a sum of separate rates. The ion mobility alone drops by 22% between the limits, while the total drops by 10%. The constant phonon time, which redistribution does not affect, explains only part of this: combined by the rule at both ends it would give 163.1 to 139.6, a drop of 14%. The rest comes from the failure of the rule at the upper limit, where the true value is 154.9.

**How far the numbers apply to a device**

Silicon carbide channels with a conventional oxide often have mobilities of roughly some tens of cm²/Vs. The charge density chosen here is on the low side for such interfaces, and interface roughness is omitted. The largest correction calculated is for the thickness of the electron layer. Placing the electrons at a mean depth of 2.5 nm, the value for an assumed depletion charge of 10¹² cm⁻², with a density profile z² exp(−bz) and the charges still at the interface, raises the mobility without electron-electron collisions from 155 to 353 cm²/Vs. The absolute mobility of the sheet model is therefore no prediction. Within the Born approximation the effect at issue is steadier: in the thick layer the calculated collisions lower the mobility by 2%, and the strong limit lies 6% down (7% if the image term from the permittivity step at the oxide is kept). These figures move with the profile: the Airy profile of a triangular well at the same depth gives 363 cm²/Vs and 5%, and depletion charges from 0.5 to 2×10¹² cm⁻² give 347 to 371 cm²/Vs and 4% to 6.5%. Letting the screening depend on q gives reductions of 3% and 9%. All these variants screen the electron-electron interaction statically. Screening it dynamically in the q-dependent case shortens the decay time from 79 to 46 fs and moves the first reduction from 2.6% to 3.4%. At 450 K, with the phonon rate scaled in proportion to temperature, they are 3% and 10%.

Several other simplifications were sized without recomputing the mobility. The occupation at the band bottom is 0.07, so degeneracy is slight. The Boltzmann factor of the second subband relative to the first is 0.05 for the depletion charge assumed above, 0.10 for half of it and 0.014 for twice it. Electrons above an optical-phonon energy of 120 meV, for which emission makes elastic scattering a poor assumption, carry 5% of the weight in ⟨g⟩ at 300 K and nearly a fifth at 450 K. The drift reaches a tenth of the thermal speed at about 0.01 MV/cm, so the results belong to fields below that. They also assume that the electrons stay at the lattice temperature. Near that field this requires fast energy loss, such as to optical phonons, which the elastic model does not contain.

The collision theory itself is strained. The Born parameter e²/(4πεħv), at the thermal speed v, is 2.2 where it should be small. The ratio of Coulomb to thermal energy is 1.5, so treating collisions as separate pair events is rough. Linear screening is equally strained: the screening length of 1.9 nm is shorter than the electron spacing of 5.6 nm, and halving q_s would move the strong-limit reduction from 10% to 18%. The two limits do not depend on the size of the electron-electron rate, but they do depend on τ(E), which uses the same Born approximation, and here that dependence is decisive. Scattering phase shifts for the same screened potential in the sheet model give an ion rate that is weaker and nearly independent of energy. The mobility becomes about 339 cm²/Vs for repulsive centres and 296 cm²/Vs for attractive ones, the two limits lie within 0.1% of each other, and the 96 fs becomes about 330 fs. The attractive potential also binds an electron by at least 10kT, so such centres would capture electrons, which the figure of 296 leaves out. The 3% and 10% therefore illustrate the bounds for a τ that rises with energy. They are not predictions for a silicon carbide device. They also need a Boltzmann equation, and the Born rates make that marginal here: ħ/τ is 0.7kT for the mean drift time and 1.35kT for the total scattering rate at E = kT, which sets the level width.

**When the current itself is not conserved**

The first half of the belief also has a condition: all electrons must share one constant mass. The channel considered here, 4H silicon carbide on the (0001) face, has three elongated valleys, turned by 60° from one another in the plane, with masses of roughly 0.58 and 0.31 along their in-plane axes. With equal populations, averages over the valleys are the same in every direction. Give all valleys the same τ along both axes. If they drift independently, the mobility follows the mean inverse mass, (1/0.58 + 1/0.31)/2. If collisions between valleys lock them to one drift velocity, it follows the inverse of the mean mass, 2/(0.58 + 0.31). The ratio of locked to independent is

4(0.58)(0.31)/(0.58 + 0.31)² = 0.908.

This possible 9% reduction occurs even with an energy-independent τ, and it is comparable with the 10% reduction in the strong limit of the single-mass model. With τ equal along both axes the two factors multiply, to about 18% together. Screened ions scatter less along the heavy axis: with the Born rates the mean times are 39.5 and 35.0 fs, the valley reduction shrinks to 6%, and the total to 15%. With the Born collision rate the relative drift of the valleys decays in roughly 41 fs, which realizes roughly half of the valley reduction, 3% to 4%, for τ near 36 fs, so the single-mass figure of 3% omits a term of its own size. Momentum is conserved in each collision, but the current is not.

A mass that rises with energy also lets a collision change the current, though with far less effect on the mobility. With a rough non-parabolicity of 0.3 eV⁻¹, take an electron of momentum 2√(2mkT) that strikes one at rest, after which both have equal momentum along the original direction. The summed velocity rises by 2.9%, because two electrons of moderate energy are lighter than one of high energy. In a parabolic band the same collision changes it by nothing. Other collisions lower the summed velocity, and with a constant τ the two limits of the mobility differ by only about 0.05%.

The numerical output below lists the main inputs, the results of the base model and those of three variants: finite thickness, q-dependent static screening and 450 K.

Values computed for the example and the checks

```
Electron density: 1e+12 cm^-2
Charged-centre density: 3e+11 cm^-2
Mass 0.42 m0, valleys 3, permittivity 6.8
Phonon relaxation time: 100 fs
kT at 300 K: 25.85 meV
Thermal wavevector k_th: 0.534 1/nm
Screening wavevector: 0.515 1/nm
Thermal speed sqrt(2kT/m): 1.47e+07 cm/s
Mobility, no e-e: 154.9 cm2/Vs
Mobility, calculated e-e: 150.4 cm2/Vs
Mobility, strong e-e limit: 139.6 cm2/Vs
Change due to calculated e-e: -2.9 %
Change in strong limit: -9.9 %
Mobility, half e-e rate: 152.3 cm2/Vs
Mobility, double e-e rate: 148.0 cm2/Vs
First e-e profile decay time 1/K11: 96.0 fs
K11 Monte Carlo / quadrature: 1.030
E=0.5 kT: tau 22.2 fs, drift time 25.5 fs
  e-e momentum gain / field push: +0.15
E=4.0 kT: tau 51.7 fs, drift time 46.4 fs
  e-e momentum gain / field push: -0.10
Phonon-only mobility: 418.8 cm2/Vs
Ion-only mobility, no e-e: 267.2 cm2/Vs
Ion-only mobility, strong e-e: 209.5 cm2/Vs
Matthiessen estimate, no e-e: 163.1 cm2/Vs
Matthiessen estimate, strong e-e: 139.6 cm2/Vs
Strong/no-e-e ratio for tau ~ E: 0.500
Variants: mobility no e-e / calculated / strong, cm2/Vs
  finite thickness: 353.4 / 346.2 / 332.7
  q-dependent screening: 128.4 / 125.1 / 117.1
  450 K: 132.2 / 128.4 / 118.4
Confining field: 0.28 MV/cm
Mean channel depth: 2.5 nm
Second/first subband Boltzmann factor: 0.0479
Band-bottom occupation: 0.0709
Valley masses 0.58, 0.31 m0; confinement mass 0.33 m0
Locked/free valley mobility ratio: 0.908
Non-parabolicity: 0.3 1/eV
Current change in one such collision: 2.92 %
Optical phonon energy: 120 meV
Weight above phonon energy: 0.0544
Field for drift = 0.1 thermal speed: 0.00978 MV/cm
Born parameter e^2/(4 pi eps hbar v): 2.19
Coulomb/thermal energy ratio: 1.45
Level broadening hbar/(tau kT): 0.709
```
